\section*{Conduction mass and exchange mixing in the Kane two-band model}

\section{The problem}

A cubic semiconductor of the zinc-blende type has an s-like conduction level and a threefold p-like valence level at the zone centre. Let $E$ be the signed gap, the s level minus the p level. A global hybrid functional replaces a fraction $a$ of the semilocal (GGA) exchange by Fock exchange, and the gap is taken to be linear in that fraction:
\begin{equation}
E(a)=E_0+Sa ,\qquad S>0 .
\label{gap}
\end{equation}
The value $a=0$ is the GGA. Spin-orbit coupling and all other bands are left out.

Near the zone centre the s level couples to the p level through a term linear in the wave vector $k$, with strength $P$. Assume first that $P$ does not depend on $a$.

\begin{enumerate}
\item Find the effective mass $m$ of the s-like band as a function of $a$.
\item Compare the masses at $a=0$ and $a=0.25$ for two sets of round parameters, both with $E_P\equiv 2m_0P^2/\hbar^2=20$ eV, where $m_0$ is the free-electron mass. The GaAs-like set has $E_0=0.5$ eV and $S=4$ eV. The InAs-like set has $E_0=-0.2$ eV and $S=2.4$ eV.
\item Decide what the comparison says about GGA masses, and how far it rests on the assumption of a fixed $P$.
\end{enumerate}

The parameters are not computed GGA or hybrid results. They are chosen so that the gaps at $a=0.25$, namely $1.5$ and $0.4$ eV, have the rough size of the measured ones. That the GGA gap is too small, or even negative, is an input here; the Kane model does not derive it.

The linear law \eqref{gap} is also a premise, with a simple motivation. The hybrid adds $aW$ to the GGA Hamiltonian, where $W$ is Fock exchange minus GGA exchange. With the orbitals held fixed, first-order perturbation theory shifts each level by $a$ times its expectation value of $W$, so that $S=\langle s|W|s\rangle-\langle z|W|z\rangle$, with $|z\rangle$ one of the p orbitals. Changes of the orbitals, including those from self-consistency, can bend the line.

\section{A first estimate by scaling}

The coupling $Pk$ competes with the gap. The two are comparable at a wave number $k_*\sim E/P$, and there, as long as $E$ is not large beside $E_P$, the conduction band has risen by an energy of order $E$. If the rise is written as $\hbar^2k_*^2/2m$, then
\begin{equation}
\frac{\hbar^2}{2m}\,\frac{E^2}{P^2}\sim E
\quad\Longrightarrow\quad
\frac{m}{m_0}\sim\frac{\hbar^2E}{2m_0P^2}=\frac{E}{E_P}.
\label{scaling}
\end{equation}
The mass is proportional to the gap. For the GaAs-like set the estimate is $0.5/20=0.025$ at $a=0$ and $1.5/20=0.075$ at $a=0.25$, so the GGA mass is one third of the hybrid mass.

For the InAs-like set the estimate at $a=0.25$ is $0.4/20=0.020$. At $a=0$ the gap is negative, and the argument, which used only magnitudes, cannot say which band has which mass.

\section{The exact solution of the model}

\subsection{Hamiltonian}

Write a Bloch function as $e^{i\mathbf k\cdot\mathbf r}u$. For a local potential the operator acting on $u$ is
\begin{equation}
\frac{(\mathbf p+\hbar\mathbf k)^2}{2m_0}+V
=\frac{p^2}{2m_0}+V+\frac{\hbar}{m_0}\mathbf k\cdot\mathbf p+Ck^2,
\qquad C=\frac{\hbar^2}{2m_0}.
\end{equation}
The zone-centre functions $|s\rangle,|x\rangle,|y\rangle,|z\rangle$ are chosen real and serve as a fixed basis. Since $\mathbf p=-i\hbar\nabla$, its elements between real functions are imaginary. Cubic symmetry leaves one constant between s and p,
\begin{equation}
\frac{\hbar}{m_0}\langle s|p_i|j\rangle=iP\delta_{ij},\qquad i,j=x,y,z .
\end{equation}
Elements such as $\langle x|p_z|y\rangle$ vanish: Hermiticity makes an imaginary element antisymmetric in $x,y$, while the mirror plane that exchanges $x$ and $y$ makes it symmetric.

For $\mathbf k=k\mathbf n$ the s function therefore couples to the single combination $\sum_i n_i|i\rangle$. The two p combinations perpendicular to $\mathbf n$ have no coupling to it. Calling the coupled combination $|z\rangle$ and measuring energy from the p level gives
\begin{equation}
H=\begin{pmatrix}E+Ck^2&iPk\\-iPk&Ck^2\end{pmatrix}.
\label{H}
\end{equation}
The two uncoupled p bands keep the energy $Ck^2$ in this model. Their upward curvature is an artefact of leaving out the remote bands, and no hole mass should be read from them.

\subsection{Bands and mass}

Let $\varepsilon$ be an eigenvalue of \eqref{H} and put $x=\varepsilon-Ck^2$. The product of the off-diagonal elements is $(iPk)(-iPk)=P^2k^2$, so the determinant condition is
\begin{equation}
(E-x)(-x)-P^2k^2=0
\quad\Longrightarrow\quad
x^2-Ex-P^2k^2=0 ,
\end{equation}
with the solutions
\begin{equation}
\varepsilon_\pm=Ck^2+\frac E2\pm\sqrt{\frac{E^2}{4}+P^2k^2}.
\label{bands}
\end{equation}
For $P|k|\ll|E|$ the root is
\begin{equation}
\sqrt{\frac{E^2}{4}+P^2k^2}
=\frac{|E|}{2}\sqrt{1+\frac{4P^2k^2}{E^2}}
\simeq\frac{|E|}{2}+\frac{P^2k^2}{|E|}.
\label{root}
\end{equation}
The s-like band is the one that starts at $\varepsilon=E$. For $E>0$ this is the upper band, and the last term of \eqref{root} enters as $+P^2k^2/E$. For $E<0$ it is the lower band, and the term enters as $-P^2k^2/|E|$, which is again $+P^2k^2/E$. In both cases, with $P^2=CE_P$,
\begin{equation}
\varepsilon_s\simeq E+Ck^2+\frac{P^2k^2}{E}
=E+Ck^2\left(1+\frac{E_P}{E}\right).
\end{equation}
The mass is defined by $\varepsilon_s\simeq E+\hbar^2k^2/2m$. Hence $m_0/m=1+E_P/E$, and with \eqref{gap}
\begin{equation}
\boxed{\;\frac{m(a)}{m_0}=\frac{E(a)}{E(a)+E_P}
=\frac{E_0+Sa}{E_0+Sa+E_P}\;}
\label{mass}
\end{equation}
This is the conduction mass as long as $E(a)>0$.

\subsection{The GaAs-like numbers}

At $a=0$ and $a=0.25$ the masses are
\begin{equation}
\frac{m(0)}{m_0}=\frac{0.5}{20.5}=0.0244,\qquad
\frac{m(0.25)}{m_0}=\frac{1.5}{21.5}=0.0698 .
\end{equation}
The GGA mass is $0.35$ of the hybrid mass. The reason is level repulsion: the nearby p level pushes the s-like band upward with curvature $P^2/E$, and a gap that is too small makes this push too strong.

The sensitivity to the mixing follows from the quotient rule:
\begin{equation}
\frac{1}{m_0}\frac{dm}{da}
=S\,\frac{(E+E_P)-E}{(E+E_P)^2}
=\frac{SE_P}{(E+E_P)^2}.
\end{equation}
At $a=0.25$ it equals $4\times20/21.5^2=0.173$. A change of $0.01$ in $a$ thus changes $m/m_0$ by about $0.0017$, or $2.5\%$ of its value.

The relation can also be inverted. For a wanted ratio $\mu=m/m_0$, equation \eqref{mass} gives $\mu E+\mu E_P=E$, so
\begin{equation}
E=\frac{\mu E_P}{1-\mu},\qquad a=\frac{E-E_0}{S}.
\end{equation}
For $\mu=0.07$ the gap is $20\times0.07/0.93=1.505$ eV and the fraction is $a=1.005/4=0.251$. With round parameters this illustrates the inversion; it does not determine a mixing fraction for GaAs.

\subsection{The InAs-like numbers and the inverted gap}

At $a=0.25$ the InAs-like mass is $0.4/20.4=0.0196\,m_0$. At $a=0.125$ the gap is still positive but only $0.1$ eV, and the mass is $0.0050\,m_0$, about a quarter of the former value. In this range the GaAs-like argument applies unchanged.

At the fraction
\begin{equation}
a_c=-\frac{E_0}{S}=\frac{0.2}{2.4}=0.083
\end{equation}
the gap closes. Equation \eqref{bands} with $E=0$ gives $\varepsilon_\pm=Ck^2\pm P|k|$. These two bands are linear at small $k$ and have no effective mass.

Below $a_c$ the order of the levels is inverted. For $-E_P<E<0$ the numerator of \eqref{mass} is negative and the denominator positive, so the s-like band curves downward. At $a=0$ its mass ratio is $-0.2/19.8=-0.0101$. The upper band now starts at the p level. From \eqref{bands} and \eqref{root},
\begin{equation}
\varepsilon_+\simeq Ck^2+\frac E2+\frac{|E|}2+\frac{P^2k^2}{|E|}
=Ck^2\left(1+\frac{E_P}{|E|}\right),
\end{equation}
because $E/2+|E|/2=0$. Its mass ratio is
\begin{equation}
\frac{m_+}{m_0}=\frac{|E|}{|E|+E_P}=\frac{0.2}{20.2}=0.0099 .
\label{inverted}
\end{equation}

This number should not be compared with $0.0196$ as if both described the same band. The electron band in the inverted case is p-like at the zone centre. It also has no gap beneath it there. Of the four bands built from s and the three p functions, three are filled. Once the s level lies below the p level it takes one of these places, and the threefold p level is left with two filled bands and one empty one.

Equation \eqref{inverted} shows how misleading the bare number can be. A GGA gap of $-0.4$ eV would give the same mass as the hybrid gap of $+0.4$ eV, although the band order is wrong. For an inverted GGA result the proper statement is therefore that it has no s-like conduction mass, and not that this mass is too small.

\section{Comparison of the estimate with the solution}

\subsection{Size of the mass}

Dividing \eqref{scaling} by \eqref{mass} gives, for $E>0$,
\begin{equation}
\frac{E/E_P}{E/(E+E_P)}=1+\frac{E}{E_P}.
\end{equation}
Relative to the exact model value, the estimate is too large by $E/E_P$. This is $2.5\%$ for the GaAs-like gap at $a=0$ and $7.5\%$ at $a=0.25$. The difference comes from the free-electron term $Ck^2$, which the scaling argument ignored. Agreement this close is not a merit of the estimate. Scaling fixes only the proportionality to $E/E_P$, and the coefficient one comes from taking $k_*=E/P$ and a rise of exactly $E$. The same rise at $E/(2P)$ would have given $E/(4E_P)$. Ratios of masses do not depend on this choice.

For the ratio of two masses the exact result is
\begin{equation}
\frac{m(0)}{m(a)}=\frac{E(0)}{E(a)}\;\frac{E(a)+E_P}{E(0)+E_P}.
\label{ratio}
\end{equation}
In the GaAs-like case the first factor is $0.5/1.5=0.333$, which is the scaling answer. The second is $21.5/20.5=1.049$, and the product is $0.350$. The gap error passes almost entirely into the mass because both gaps are small beside $E_P$.

In the opposite limit, $E\gg E_P$, equation \eqref{mass} gives $m\to m_0$. The repulsion is then weak, the mass hardly depends on the gap, and the estimate \eqref{scaling} fails. The logarithmic derivative covers both limits:
\begin{equation}
\frac{d\ln m}{d\ln E}=E\left(\frac1E-\frac1{E+E_P}\right)=\frac{E_P}{E+E_P}.
\end{equation}
It is near one for a narrow gap and tends to zero for a very wide one.

\subsection{Range of the parabola}

The scaling argument also supplied a wave number. Take $k_0=E/(2P)$, where the two terms under the root in \eqref{bands} are equal. The band has then risen by $Ck_0^2+\tfrac E2(\sqrt2-1)$, whereas the parabola has risen by $Ck_0^2+\tfrac E4$. With $Ck_0^2=E^2/(4E_P)$, the ratio of the two is
\begin{equation}
\frac{2(\sqrt2-1)+E/E_P}{1+E/E_P}.
\end{equation}
It is $0.833$ for the GaAs-like gap at $a=0$ and $0.840$ at $a=0.25$. The wave numbers themselves differ by a factor of three: $k_0=0.029$ and $0.086$ \AA$^{-1}$. A mass taken from the energy at a fixed, finite $k$ is therefore more strongly distorted in the GGA. Taken at $k_0$, it would come out $1/0.833=1.20$ times the true band-edge mass, which hides part of the error. The GGA band needs the finer sampling.

\subsection{What the fixed coupling contributes}

Both the estimate and the solution kept $P$ fixed while the gap changed. A counterexample shows that this matters. Let a scissors operator raise the conduction eigenstate $|c_k\rangle$ by the same energy $D$ at every $k$:
\begin{equation}
H'=H+D\,|c_k\rangle\langle c_k| .
\end{equation}
The gap becomes $E+D$, but the band is shifted rigidly, so its mass cannot change.

The fixed basis shows how this agrees with \eqref{H}. For $E>0$, first-order perturbation theory gives the $z$ component of $|c_k\rangle$ as $\langle z|H|s\rangle/E=-iPk/E$. Normalization then makes the weight on $|s\rangle$ equal to $1-P^2k^2/E^2$ to second order in $k$. The elements of $H'$ are
\begin{align}
H'_{sz}&=iPk+D\,\frac{iPk}{E}=iP'k,\qquad P'=P\,\frac{E+D}{E},\\
H'_{ss}&=E+D+Ck^2-D\,\frac{P^2k^2}{E^2}.
\end{align}
The shift of $H'_{zz}$ is of order $k^2$ and affects the s-like band only at order $k^4$. Adding the level repulsion $P'^2k^2/(E+D)$ gives the coefficient of $k^2$:
\begin{equation}
C-\frac{DP^2}{E^2}+\frac{P^2(E+D)}{E^2}=C+\frac{P^2}{E}.
\end{equation}
This is the original curvature. In the GaAs-like case $D=1$ eV opens the gap from $0.5$ to $1.5$ eV and triples the coupling. The mass stays at $0.0244\,m_0$, while a fixed $P$ gives $0.0698\,m_0$ at the same gap. The gap alone does not determine the mass.

A local change of the potential behaves differently. It commutes with $e^{i\mathbf k\cdot\mathbf r}$ and adds no $k$-dependent operator, so $P$ can change only through the zone-centre orbitals. This was tested on a one-dimensional crystal with potential $2V_1\cos Gx$, $G=2\pi/(5\ \text{\AA})$, at the zone edge. There the waves $e^{\pm iGx/2}$ mix into a cosine and a sine, split by $2V_1$ to leading order. The momentum element between them has magnitude $\hbar G/2$, so $E_P\simeq(2/m_0)(\hbar G/2)^2=CG^2$, about $6.02$ eV. When $V_1$ is raised so that the gap grows from $0.10$ to $0.30$ eV, $E_P$ changes by less than $0.1\%$, and the mass grows from $0.01635$ to $0.04746\,m_0$. The computed masses agree with $E/(E+E_P)$ within the test tolerance of $0.2\%$. The coupling stays this constant because the potential is weak. The waves $e^{\pm 3iGx/2}$ lie $2CG^2\approx12$ eV higher and enter with amplitude about $V_1/(2CG^2)$, near $0.01$ for the largest $V_1=0.15$ eV, so the orbitals hardly change. A stronger local change can alter $E_P$ more.

Fock exchange is nonlocal and need not follow either example. To first order in $k$,
\begin{equation}
e^{-ikz}We^{ikz}\simeq(1-ikz)W(1+ikz)\simeq W-ik[z,W],
\end{equation}
and the commutator can change the coupling between s and p. Terms of order $k^2$ can change the diagonal curvature as well. The range of the interaction matters. If it were a constant $U$ at all distances, the Fock operator would be $-U$ times the projector on the occupied states. This lowers all valence bands rigidly, which is the scissors case, and the gap would open with no change of mass. The long-range part of an unscreened exchange tends toward this behaviour, so the correction to the fixed-$P$ result need not be small. Equation \eqref{mass} holds for a hybrid to the extent that these changes are small, which has to be checked for the functional and the material in question.

Within the fixed-$P$ model, then, a positive GGA gap one third of the hybrid gap gives a GaAs-like mass about $0.35$ of the hybrid one. For the InAs-like hybrid gap the GGA mass is likewise too small if the GGA gap is positive and too small, but the mass ratio depends on the two gaps and need not be $0.35$; if the GGA gap is zero, the two coupled bands are linear and have no effective mass; if it is negative, the band order has to be corrected before a conduction mass can be compared. All these masses leave out spin-orbit coupling, which splits the p level. With a splitting $\Delta$, and $E$ measured from the upper p level, the Kane result becomes $m_0/m=1+\tfrac{E_P}{3}\left(\tfrac2E+\tfrac1{E+\Delta}\right)$. For the GaAs-like set with $\Delta=0.34$ eV this gives $0.0281$ and $0.0740\,m_0$, a ratio of $0.38$ instead of $0.35$. In InAs the splitting is about as large as the gap. With $\Delta=0.39$ eV the mass at $E=0.4$ eV becomes $0.0234\,m_0$, and the s-like band of an inverted gap still curves downward at $E=-0.2$ eV but upward at $E=-0.3$ eV. The sign changes near $E=-2\Delta/3=-0.26$ eV, so the downward curvature found above for the whole range $-E_P<E<0$ holds throughout that range only without spin-orbit coupling. The model values are not predictions for the real materials. The computed values of the model without spin-orbit coupling are listed in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
hbar^2/(2 m0) = 3.8100 eV A^2
E_P = 20.0 eV, P = 8.7292 eV A
GaAs-like model: E0 = 0.50 eV, S = 4.00 eV
  a = 0.000: gap = 0.500 eV, s-like m/m0 = 0.02439
  a = 0.125: gap = 1.000 eV, s-like m/m0 = 0.04762
  a = 0.250: gap = 1.500 eV, s-like m/m0 = 0.06977
InAs-like model: E0 = -0.20 eV, S = 2.40 eV
  a = 0.000: gap = -0.200 eV, s-like m/m0 = -0.01010
  a = 0.125: gap = 0.100 eV, s-like m/m0 = 0.00498
  a = 0.250: gap = 0.400 eV, s-like m/m0 = 0.01961
GaAs-like, a=0 over a=0.25: gap ratio = 0.3333
  second factor = 1.0488, mass ratio = 0.3496
GaAs-like d(m/m0)/da at a=0.25 = 0.1731
GaAs-like wanted m/m0 = 0.070: gap = 1.5054 eV, a = 0.2513
GaAs-like a = 0.00: k0 = E/(2P) = 0.02864 1/A, band/parabola rise = 0.8326
GaAs-like a = 0.25: k0 = E/(2P) = 0.08592 1/A, band/parabola rise = 0.8404
InAs-like gap closes at a = 0.08333
InAs-like a = 0: upper p-like band m/m0 = 0.00990
Scissors shift = 1.00 eV: P'/P = 3.0000
  m/m0 with scissors = 0.02439, with fixed P = 0.06977
Crystal: period = 5.0 A, V1 = 0.05 eV + a * 0.40 eV
  a = 0.000: gap = 0.1000 eV, E_P = 6.0169 eV, m/m0 = 0.01635
  a = 0.125: gap = 0.2000 eV, E_P = 6.0181 eV, m/m0 = 0.03216
  a = 0.250: gap = 0.3000 eV, E_P = 6.0202 eV, m/m0 = 0.04746
\end{verbatim}
